# Landau form of the core-hole cumulant from the GW self-energy: test program

```python
# Result under test: Landau form of the core-hole cumulant (hartree units).
#   F(tau) = int A(w) e^{i w tau} dw = exp(i eps tau + C(tau))
#   C(tau) = int dnu beta(nu) (e^{-i nu tau} + i nu tau - 1)/nu^2
#   beta(nu) = |Im Sigma_c(eps - nu)|/pi, Sigma_c = GW correlation self-energy
#   shift Delta = int beta/nu = Sigma_c(eps), Z = exp(-a), a = int beta/nu^2,
#   first moment of A = eps, variance = int beta, third moment = -int beta nu.
# eps: Hartree-Fock core level; Omega_s, w_s: RPA energies and couplings;
# nu = eps - (pole of Sigma); W^c = W - v. Example: C 1s of CH4.
import numpy as np
from scipy.integrate import quad
from scipy.special import gamma
from scipy.constants import physical_constants
from pyscf import gto, scf, ao2mo
from pyscf.scf import hf
hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]

def landau(tau, w2, nu):
    t = np.atleast_1d(tau)[:, None]
    return ((np.exp(-1j*nu*t) + 1j*nu*t - 1)*w2/nu**2).sum(1)

def cquad(f, lo, hi, **k):
    return (quad(lambda y: f(y).real, lo, hi, limit=400, **k)[0]
            + 1j*quad(lambda y: f(y).imag, lo, hi, limit=400, **k)[0])

# ---- contour quadrature of G0 Sigma G0 for a model with poles of all kinds
nu_h, w2_h = np.array([1.0, 1.7, -0.8]), np.array([0.25, 0.36, 0.05])
nu_p, w2_p = np.array([-3.5]), np.array([0.30])
nu_all, w2_all = np.r_[nu_h, nu_p], np.r_[w2_h, w2_p]
x = np.arange(-400, 400, 0.01)
th = np.tanh((x - 2.2)/0.5)
def contour(tau, z, dz):
    sig = (w2_all/(z[:, None] + nu_all)).sum(1)
    return (np.exp(1j*z*tau)*sig/z**2*dz).sum()*0.01/(2*np.pi)/1j
for tau in (0.7, 2.0, 4.5):
    c_one_side = contour(tau, x - 0.5j, 1.0)
    c_time_ord = contour(tau, x + 0.5j*th, 1 + 1j*(1 - th**2))
    extra = 1j*tau*(w2_p/nu_p).sum() - (w2_p/nu_p**2).sum()
    assert abs(c_one_side - landau(tau, w2_all, nu_all)[0]) < 1e-6
    assert abs(c_time_ord - landau(tau, w2_h, nu_h)[0] - extra) < 1e-6
    assert abs(c_time_ord - c_one_side) > 1e-2
# nested time integral of the boson propagator
xg, wg = np.polynomial.legendre.leggauss(40)
tau = 3.0
t1 = tau*(xg + 1)/2
s = t1[:, None]*(xg + 1)/2
D = (w2_h*np.exp(-1j*nu_h*s[..., None])).sum(-1)
c_time = -(tau/2*wg*(t1/2*(D @ wg))).sum()
assert abs(c_time - landau(tau, w2_h, nu_h)[0]) < 1e-10

# ---- diagonalization: two bosons coupled linearly to the hole
Om, g = np.array([1.0, 1.7]), np.array([0.5, 0.6])
nb = 24
b = np.diag(np.sqrt(np.arange(1, nb)), 1)
one = np.eye(nb)
h = [Om[k]*b.T @ b + g[k]*(b + b.T) for k in range(2)]
En, V = np.linalg.eigh(np.kron(h[0], one) + np.kron(one, h[1]))
wt, xe = V[0]**2, -En
for tau in (0.5, 3.0, 11.0):
    assert abs((wt*np.exp(1j*xe*tau)).sum() - np.exp(landau(tau, g**2, Om)[0])) < 1e-9
k2, k3, k4 = (g**2).sum(), -(g**2*Om).sum(), (g**2*Om**2).sum()
assert abs(xe[0] - (g**2/Om).sum()) < 1e-10
assert abs(wt[0] - np.exp(-(g**2/Om**2).sum())) < 1e-10
mom = [(wt*xe**n).sum() for n in range(5)]
assert np.allclose(mom, [1, 0, k2, k3, k4 + 3*k2**2], atol=1e-9)
def dyson(w, nu):
    M = np.diag(np.r_[0.0, -nu]); M[0, 1:] = w; M[1:, 0] = w
    e, v = np.linalg.eigh(M)
    return e, v[0]**2
ed, wd = dyson(g, Om)
momd = [(wd*ed**n).sum() for n in range(5)]
assert np.allclose(momd[:4], mom[:4], atol=1e-9)
assert abs(mom[4] - momd[4] - 2*k2**2) < 1e-9
print(f"boson model: Omega = {Om[0]}, {Om[1]} Ha; g = {g[0]}, {g[1]} Ha")
print(f"  diagonalized: shift = {xe[0]:.6f} Ha, Z = {wt[0]:.6f}")
print(f"  Dyson: shift = {ed[-1]:.6f} Ha, Z = {wd[-1]:.6f}")
print(f"  4th moment: diagonalized {mom[4]:.6f}, Dyson {momd[4]:.6f} Ha^4")

# ---- particle part: electron hopping c <-> a with one boson
ec, ea, O1 = -2.0, 0.5, 1.0
E = ea + O1 - ec
err = []
for lam in (0.1, 0.05):
    H = (np.kron(np.diag([ec, ea]), one) + np.kron(np.eye(2), O1*b.T @ b)
         + lam*np.kron([[0, 1], [1, 0]], b + b.T))
    e, v = np.linalg.eigh(H)
    nc = (v[:nb, 0]**2).sum()
    err.append([e[0] - (ec - lam**2/E), nc - np.exp(-lam**2/E**2)])
    if lam == 0.1:
        print(f"two-level model: eps_c={ec}, eps_a={ea}, Omega={O1}, lambda={lam} Ha")
        print(f"  level shift: diag {e[0]-ec:.6f}, Sigma>(eps) {-lam**2/E:.6f} Ha")
        print(f"  n_c: diag {nc:.6f}, exp(Sigma>') {np.exp(-lam**2/E**2):.6f}")
ratio = np.array(err[0])/np.array(err[1])
assert np.all((ratio > 14) & (ratio < 18))
print(f"  error ratios on halving lambda: {ratio[0]:.2f}, {ratio[1]:.2f}")

# ---- metal: beta = alpha nu exp(-nu/nuc); lifetime: beta(0) nonzero
al, nuc, tau = 0.2, 1.0, 2.0
beta = lambda y: al*y*np.exp(-y/nuc)
kern = lambda y, t: (-2*np.sin(y*t/2)**2 + 1j*(y*t - np.sin(y*t)))/y**2
c_met = -al*np.log(1 + 1j*nuc*tau) + 1j*al*nuc*tau
assert abs(cquad(lambda y: beta(y)*kern(y, tau), 0, 60) - c_met) < 1e-7
edge = lambda y: np.exp(-y/nuc)/(gamma(al)*nuc**al)
f_met = cquad(lambda y: edge(y)*np.exp(1j*(al*nuc - y)*tau), 0, 40,
              weight='alg', wvar=(al - 1, 0))
assert abs(f_met - np.exp(c_met)) < 1e-6
m1 = quad(lambda y: edge(y)*(al*nuc - y), 0, 40, weight='alg', wvar=(al - 1, 0), limit=400)[0]
assert abs(m1) < 1e-7
a_cut = [quad(lambda u: beta(np.exp(u))/np.exp(u), np.log(c), 5)[0] for c in (1e-4, 1e-6)]
assert abs(a_cut[1] - a_cut[0] - al*np.log(100)) < 1e-4
eta = 1e-3   # finite eta leaves an error of order eta
fs = lambda y: (beta(y)/(-1.0 + y - 1j*eta)).imag
ims = (quad(fs, 0, 0.98, limit=400)[0] + quad(fs, 0.98, 1.02, points=[1.0], limit=400)[0]
       + quad(fs, 1.02, 60, limit=400)[0])
assert abs(ims/np.pi/beta(1.0) - 1) < 5e-3
print(f"metal model: alpha = {al}, nu_c = {nuc} Ha, shift = {al*nuc:.3f} Ha")
print(f"  a with lower cutoff 1e-4, 1e-6 Ha: {a_cut[0]:.4f}, {a_cut[1]:.4f}")
b0 = 0.01
rec = lambda t: 2*quad(lambda y: b0*np.exp(-y*y/2)*kern(y, t).real, 0, 10, limit=400)[0]
slope = rec(9.0) - rec(8.0)
assert abs(slope + np.pi*b0) < 1e-7
print(f"lifetime model: beta = {b0} Ha * exp(-nu^2/2), slope Re C = {slope:.6f} Ha")

# ---- CH4, G0W0@RHF with direct RPA of valence excitations
r = 1.09
d = r/np.sqrt(3)
geom = f"C 0 0 0; H {d} {d} {d}; H {d} {-d} {-d}; H {-d} {d} {-d}; H {-d} {-d} {d}"
def rpa(basis):
    mol = gto.M(atom=geom, basis=basis, verbose=0)
    eri = mol.intor('int2e', aosym='s8')
    mf = scf.RHF(mol); mf.chkfile = None; mf._eri = eri; mf.conv_tol = 1e-11
    mf.kernel(); assert mf.converged
    C, e = mf.mo_coeff, mf.mo_energy
    Cv, Ca = C[:, 1:5], C[:, 5:]
    de = (e[5:][None, :] - e[1:5][:, None]).ravel()
    Vm = ao2mo.incore.general(eri, (Cv, Ca, Cv, Ca), compact=False).reshape(de.size, -1)
    U = ao2mo.incore.general(eri, (C[:, :1], C, Cv, Ca), compact=False).reshape(e.size, -1)
    sq = np.sqrt(de)
    o2, Zv = np.linalg.eigh(np.diag(de**2) + 4*sq[:, None]*Vm*sq)
    O = np.sqrt(o2)
    w = np.sqrt(2)*U @ (sq[:, None]*Zv/np.sqrt(O))
    return e, de, Vm, U, O, w, eri, C
e, de, Vm, U, O, w, eri, C = rpa('cc-pvdz')
eps, nmo = e[0], e.size
def Wdyson(z2):
    return (U*np.linalg.solve(np.diag((z2 - de**2)/(4*de)) - Vm, U.T).T).sum(1)
poles = np.where(np.arange(nmo)[:, None] < 5, e[:, None] - O, e[:, None] + O)
sig_m = lambda z: (w**2/(z - poles)).sum(1)
sig = lambda z: sig_m(z)[0]
# GW convolution on the imaginary axis, state by state
zt = (e[4] + e[5])/2 + 0.5j
xg, wg = np.polynomial.legendre.leggauss(400)
acc = np.zeros(nmo, complex)
for a_, q in zip(xg*np.pi/2, wg*np.pi/2):
    xi = 1.5*np.tan(a_)
    acc -= q*1.5/np.cos(a_)**2*Wdyson(-xi*xi)/(zt + 1j*xi - e)/(2*np.pi)
assert np.abs(acc - sig_m(zt)).max() < 1e-8
for z in (0.9 + 0.05j, 1.5 + 0.02j):
    assert abs(Wdyson(z*z)[0] + sig(eps - z) + sig(eps + z)) < 1e-9
w2 = w[0]**2
Delta, a, k2, k3 = (w2/O).sum(), (w2/O**2).sum(), w2.sum(), -(w2*O).sum()
Z = np.exp(-a)
assert abs(Delta + 0.5*Wdyson(0.0)[0]) < 1e-10
assert abs((sig(eps + 1e-4) - sig(eps - 1e-4))/2e-4 + a) < 1e-6
# finite-field Hartree response of the valence shell to the core charge
mo = ao2mo.restore(1, ao2mo.incore.full(eri, C), nmo)
n = nmo - 1
J, vc = mo[1:, 1:, 1:, 1:].reshape(n*n, n*n), mo[0, 0, 1:, 1:]
D0 = np.diag(np.r_[2*np.ones(4), np.zeros(n - 4)])
mix = 1/(1 + np.linalg.eigvalsh(4*Vm/np.sqrt(np.outer(de, de))).max())
def induced(lam):
    dD = np.zeros((n, n))
    for _ in range(600):
        v = np.linalg.eigh(np.diag(e[1:]) + lam*vc + (J @ dD.ravel()).reshape(n, n))[1]
        res = 2*v[:, :4] @ v[:, :4].T - D0 - dD
        dD = dD + mix*res
        if np.abs(res).max() < 1e-12:
            break
    return (vc*dD).sum()
W0 = (induced(1e-3) - induced(-1e-3))/2e-3
assert abs(-0.5*W0/Delta - 1) < 1e-4
# spectrum by FFT with Gaussian broadening
N, sg = 2**14, 0.02
dt = 2*np.pi/80
k = np.fft.fftfreq(N, 1/N)
t, xs = k*dt, k*2*np.pi/(N*dt)
on = w2 > 1e-14
A = (np.fft.fft(np.exp(landau(t, w2[on], O[on]) - sg**2*t**2/2))*dt/(2*np.pi)).real
dx = xs[1]
ms = [(A*xs**p).sum()*dx for p in range(4)]
assert np.allclose(ms, [1, 0, k2 + sg**2, k3], atol=1e-6)
main = np.abs(xs - Delta) < 7*sg
assert O[on].min() > 14*sg
Zs = A[main].sum()*dx
assert abs(Zs - Z) < 1e-7
assert abs((A*xs)[main].sum()*dx/Zs - Delta) < 1e-7
cen = (A*xs)[~main].sum()*dx/(1 - Zs)
ed, wd = dyson(w[0][on], O[on])
assert abs((wd*ed).sum()) < 1e-10
print(f"CH4 r(CH) = {r} Angstrom, RHF/cc-pVDZ, {nmo} orbitals, {O.size} RPA modes")
print(f"eps(C 1s) = {eps:.5f} Ha, Koopmans binding = {-eps*EV:.2f} eV")
print(f"RPA range {O.min():.4f} to {O.max():.4f} Ha, lowest coupled {O[on].min():.4f} Ha")
print(f"W^c(0): Dyson {Wdyson(0.0)[0]:.5f} Ha, finite field {W0:.5f} Ha")
print(f"Delta = {Delta:.5f} Ha = {Delta*EV:.2f} eV")
print(f"a = {a:.5f}, Z = {Z:.5f}, 1/(1+a) = {1/(1+a):.5f}")
print(f"E_qp = {eps+Delta:.5f} Ha, binding = {-(eps+Delta)*EV:.2f} eV")
print(f"kappa2 = {k2:.5f} Ha^2, rms width = {np.sqrt(k2):.5f} Ha, kappa3 = {k3:.5f} Ha^3")
for s_ in np.sort(np.argsort(-w2/O**2)[:5]):
    print(f"  mode Omega={O[s_]:.4f} Ha, w2={w2[s_]:.5f} Ha^2, a_s={w2[s_]/O[s_]**2:.5f},"
          f" Z a_s={Z*w2[s_]/O[s_]**2:.5f}")
print(f"weights: one quantum {Z*a:.5f}, two or more {1-Z-Z*a:.5f}")
print(f"FFT (sigma = {sg} Ha): norm {ms[0]:.6f}, mean-eps {abs(ms[1]):.6f} Ha, Z {Zs:.5f}")
print(f"satellite centroid - eps = {cen:.5f} Ha")
print(f"balance: Z*Delta = {Z*Delta:.5f}, (1-Z)*centroid = {(1-Zs)*cen:.5f} Ha")
print(f"Dyson, same Sigma: shift {ed[-1]:.5f} Ha, Z {wd[-1]:.5f}")
j = np.argmax(wd[:-1])
print(f"Dyson top satellite: {ed[-1]-ed[j]:.4f} Ha below main line, weight {wd[j]:.5f}")
nu = eps - poles
assert np.abs(nu[1:]).min() > 1.0
for name, sl in (("valence m", slice(1, 5)), ("empty m", slice(5, None)), ("all m", slice(0, None))):
    q2, y = w[sl]**2, nu[sl]
    print(f"{name}: Delta {(q2/y).sum():.5f} Ha, a {(q2/y**2).sum():.5f}, kappa2 {q2.sum():.5f} Ha^2")
print(f"smallest |nu| for m not c: {np.abs(nu[1:]).min():.3f} Ha")
Dall = (w**2/nu).sum()
print(f"all m: binding {-(eps+Dall)*EV:.2f} eV, Z {np.exp(-(w**2/nu**2).sum()):.5f}")
e3, _, _, _, O3, w3, _, _ = rpa('cc-pvtz')
q3 = w3[0]**2
D3, a3 = (q3/O3).sum(), (q3/O3**2).sum()
print(f"cc-pVTZ: eps {e3[0]:.5f} Ha, Delta {D3:.5f} Ha, kappa2 {q3.sum():.5f} Ha^2")
print(f"cc-pVTZ: a {a3:.5f}, Z {np.exp(-a3):.5f}, binding {-(e3[0]+D3)*EV:.2f} eV")
print("all assertions hold")
```

Output:

```
boson model: Omega = 1.0, 1.7 Ha; g = 0.5, 0.6 Ha
  diagonalized: shift = 0.461765 Ha, Z = 0.687587
  Dyson: shift = 0.358837 Ha, Z = 0.819454
  4th moment: diagonalized 2.406700, Dyson 1.662500 Ha^4
two-level model: eps_c=-2.0, eps_a=0.5, Omega=1.0, lambda=0.1 Ha
  level shift: diag -0.002863, Sigma>(eps) -0.002857 Ha
  n_c: diag 0.999181, exp(Sigma>') 0.999184
  error ratios on halving lambda: 16.04, 16.04
metal model: alpha = 0.2, nu_c = 1.0 Ha, shift = 0.200 Ha
  a with lower cutoff 1e-4, 1e-6 Ha: 1.7266, 2.6477
lifetime model: beta = 0.01 Ha * exp(-nu^2/2), slope Re C = -0.031416 Ha
CH4 r(CH) = 1.09 Angstrom, RHF/cc-pVDZ, 34 orbitals, 116 RPA modes
eps(C 1s) = -11.21621 Ha, Koopmans binding = 305.21 eV
RPA range 0.7534 to 3.7818 Ha, lowest coupled 0.8991 Ha
W^c(0): Dyson -0.63573 Ha, finite field -0.63573 Ha
Delta = 0.31786 Ha = 8.65 eV
a = 0.17967, Z = 0.83555, 1/(1+a) = 0.84770
E_qp = -10.89835 Ha, binding = 296.56 eV
kappa2 = 0.65597 Ha^2, rms width = 0.80992 Ha, kappa3 = -1.56802 Ha^3
  mode Omega=0.8991 Ha, w2=0.02540 Ha^2, a_s=0.03143, Z a_s=0.02626
  mode Omega=1.2595 Ha, w2=0.04205 Ha^2, a_s=0.02651, Z a_s=0.02215
  mode Omega=1.6487 Ha, w2=0.13243 Ha^2, a_s=0.04872, Z a_s=0.04071
  mode Omega=2.0070 Ha, w2=0.12976 Ha^2, a_s=0.03222, Z a_s=0.02692
  mode Omega=2.2661 Ha, w2=0.07794 Ha^2, a_s=0.01518, Z a_s=0.01268
weights: one quantum 0.15012, two or more 0.01433
FFT (sigma = 0.02 Ha): norm 1.000000, mean-eps 0.000000 Ha, Z 0.83555
satellite centroid - eps = -1.61502 Ha
balance: Z*Delta = 0.26559, (1-Z)*centroid = -0.26559 Ha
Dyson, same Sigma: shift 0.27578 Ha, Z 0.88491
Dyson top satellite: 1.9819 Ha below main line, weight 0.02313
valence m: Delta -0.00040 Ha, a 0.00005, kappa2 0.00323 Ha^2
empty m: Delta -0.00096 Ha, a 0.00006, kappa2 0.01453 Ha^2
all m: Delta 0.31651 Ha, a 0.17978, kappa2 0.67374 Ha^2
smallest |nu| for m not c: 6.492 Ha
all m: binding 296.60 eV, Z 0.83545
cc-pVTZ: eps -11.20726 Ha, Delta 0.34854 Ha, kappa2 0.91928 Ha^2
cc-pVTZ: a 0.18184, Z 0.83373, binding 295.48 eV
all assertions hold
```
